**Remote-phonon mobility with and without in-scattering**

The program solves `out[n]*tau[n] - in_up[n]*tau[n+1] - in_dn[n]*tau[n-1] = 1` on ladders of energies spaced by one phonon energy `w`. Here `tau` is the velocity relaxation time, `out` the total out-scattering rate divided by one minus the occupation, and `in_up` and `in_dn` the in-scattering terms from the rungs above and below. It asserts that the layer interaction agrees with a finite-volume Poisson solution, that its phonon part is a single pole, and that the screening function agrees with its defining double integral. It also inserts the ladder solution into the nonlinear collision integral with Pauli blocking, and recomputes density and mobility on a Cartesian mesh. Further assertions cover convergence of the iteration, the lower bound on mobility, the sign of the error for a falling and a rising coupling, and mesh convergence. For a 3 nm silicon film with dynamic screening, dropping in-scattering lowers the remote-phonon mobility from about 14,000 to 4,500 cm²/Vs, an error of −68 %. With an energy-independent background scattering rate, equivalent to a mobility of 300 cm²/Vs, the error in the total is −3.7 %. The output also gives rough indicators for several neglected effects, including a metal gate, a second phonon mode taken alone and higher subbands in a hard-wall film. Finite oxide barriers raise the higher-subband share well above the printed 1.5 %, and the joint effect of both phonon modes requires solving them together, not adding inverse mobilities.

## Numerical check

```python
# RESULT UNDER TEST: for electrons in one parabolic subband that exchange one
# energy w with a remote phonon, the linearised Boltzmann equation is
#   out[n]*tau[n] - in_up[n]*tau[n+1] - in_dn[n]*tau[n-1] = 1
# on each ladder E[n] = E[0] + n*w. Dropping in_up and in_dn changes the mobility.
# Symbols: q wave number (1/nm), E energy (eV), tau velocity relaxation time (s),
# K(q) area times squared phonon matrix element (eV^2 nm^2), f Fermi function,
# V(q) electron interaction in the layered stack (eV nm^2).
# Units inside: eV, nm, s. Mobility is in cm^2/Vs.
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded

TEMP = 300.0
KT = sc.k * TEMP / sc.e
HBAR = sc.hbar / sc.e
H0 = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m0 in eV nm^2
MASS, MASS_Z, VALLEYS = 0.19, 0.916, 2
H = H0 / MASS
DOS = 2 * VALLEYS / (2 * np.pi * H)          # states per eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9             # e^2/eps0 in eV nm
MOB = sc.e / (MASS * sc.m_e) * 1e4           # mobility per second of tau
FILM, LAYER = 3.0, 0.7                       # thicknesses in nm
EPS_SI, EPS_OX = 11.7, 3.9
SOFT = (22.0, 6.6, 0.012)                    # eps below, eps above, TO energy
HARD = (6.6, 5.0, 0.048)
DENSITY = 3e12                               # per cm^2
K_TH = np.sqrt(2 * KT / H)


def fermi(E, ef):
    return 1 / (np.exp((E - ef) / KT) + 1)


def chemical_potential(n_cm):
    return KT * np.log(np.expm1(n_cm * 1e-14 / (DOS * KT)))


def interaction(q, eps_hk, t=LAYER, gate=None):
    """Interaction of two sine-squared charge sheets in the film."""
    if gate is not None:
        eps_hk = eps_hk / np.tanh(q * gate)
    th = np.tanh(q * t)
    top = EPS_OX * (eps_hk + EPS_OX * th) / (EPS_OX + eps_hk * th)
    r_top = (EPS_SI - top) / (EPS_SI + top)
    r_bot = (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)
    x = q * FILM
    p = 4 * np.pi**2
    edge = -np.expm1(-x) / x * p / (p + x * x)
    direct = (3 * x + 2 * p / x
              + 2 * p * p * np.expm1(-x) / (x * x * (p + x * x))) / (p + x * x)
    image = edge**2 * (r_top + r_bot + 2 * r_top * r_bot * np.exp(-x))
    image = image / (1 - r_top * r_bot * np.exp(-2 * x))
    return COUL * (direct + image) / (2 * EPS_SI * q)


def mode_energy(q, mode=SOFT, t=LAYER, gate=None):
    """Phonon energy: pole of the stack interaction."""
    ta, tt = np.tanh(q * FILM), np.tanh(q * t)
    film = EPS_SI * (EPS_OX + EPS_SI * ta) / (EPS_SI + EPS_OX * ta)
    x = EPS_OX * (film + EPS_OX * tt) / (EPS_OX + film * tt)
    if gate is not None:
        x = x * np.tanh(q * gate)
    return mode[2] * np.sqrt((mode[0] + x) / (mode[1] + x))


def lindhard(q, z, ef):
    """Finite-temperature polarisability at complex energy z.
    The energy integral is split at its square-root branch point, and
    E = branch -+ v^2 makes the integrand smooth on both sides."""
    gx, gw = np.polynomial.legendre.leggauss(80)
    gx, gw = 0.5 * (gx + 1), 0.5 * gw
    e_max = 0.8
    eq = (H * np.atleast_1d(q)**2 / 2)[:, None]
    total = 0
    for a in (eq - z, eq + z):
        branch = np.real(a)**2 / (4 * eq)
        below = (-1, np.sqrt(np.maximum(branch - e_max, 0)), np.sqrt(branch))
        above = (1, 0 * branch, np.sqrt(np.maximum(e_max - branch, 0)))
        for sign, lo, hi in (below, above):
            v = lo + (hi - lo) * gx
            E = np.maximum(branch + sign * v * v, 0)
            b = 2 * np.sqrt(eq * E)
            root = np.sqrt(a - b) * np.sqrt(a + b)
            weight = fermi(E, ef) * (1 - fermi(E, ef)) / KT
            total = total + np.sum(2 * v * (hi - lo) * gw * weight * (a - root), axis=1)
    return DOS * total / (2 * eq[:, 0])


def make_kernel(screen, w, ef, t=LAYER, gate=None, mode=SOFT, points=800):
    q = np.geomspace(0.02, 4.6, points)
    v_high = interaction(q, mode[1], t, gate)
    K = 0.5 * w * (v_high - interaction(q, mode[0], t, gate))
    if screen != "none":
        z = (w if screen == "dynamic" else 0.0) + 1e-12j
        K = K / abs(1 + v_high * lindhard(q, z, ef))**2
    spline = CubicSpline(np.log(q), np.log(K))
    return lambda s: np.exp(spline(np.log(s)))


def ladder(kernel, w, ef, back=0.0, nodes=16, angles=600, top=0.75, starts=None):
    """Solve all ladders by forward elimination and back substitution."""
    x, wt = np.polynomial.legendre.leggauss(nodes)
    e0 = 0.5 * w * (x + 1)
    if starts is not None:
        e0, wt = np.asarray(starts), np.ones(len(starts))
    rungs = int(top / w)
    E = e0[:, None] + w * np.arange(rungs)
    k = np.sqrt(2 * E / H)
    f = fermi(E, ef)
    c = np.cos((np.arange(angles) + 0.5) * np.pi / angles)
    k1, k2 = k[:, :-1, None], k[:, 1:, None]
    K = kernel(np.sqrt(k1**2 + k2**2 - 2 * k1 * k2 * c))
    j0, j1 = K.mean(-1), (K * c).mean(-1)
    N = 1 / np.expm1(w / KT)
    pauli = (1 - f[:, 1:]) / (1 - f[:, :-1])
    up, dn = N * pauli / (H * HBAR), (N + 1) / pauli / (H * HBAR)
    out = np.full(E.shape, float(back))
    out[:, :-1] += up * j0
    out[:, 1:] += dn * j0
    in_up = up * j1 * k[:, 1:] / k[:, :-1]
    in_dn = dn * j1 * k[:, :-1] / k[:, 1:]
    angle_rate = np.full(E.shape, float(back))
    angle_rate[:, :-1] += up * (j0 - j1)
    angle_rate[:, 1:] += dn * (j0 - j1)
    d, r = out.copy(), np.ones(E.shape)
    for n in range(1, rungs):
        m = in_dn[:, n - 1] / d[:, n - 1]
        d[:, n] -= m * in_up[:, n - 1]
        r[:, n] += m * r[:, n - 1]
    tau = r / d
    for n in range(rungs - 2, -1, -1):
        tau[:, n] = (r[:, n] + in_up[:, n] * tau[:, n + 1]) / d[:, n]
    W = wt[:, None] * E * f * (1 - f)
    W = W / W.sum()

    def mu(times):
        return MOB * np.sum(W * times)

    def improve(times):
        new = np.ones(E.shape)
        new[:, :-1] += in_up * times[:, 1:]
        new[:, 1:] += in_dn * times[:, :-1]
        return new / out
    res = dict(E=E, k=k, f=f, tau=tau, out=out, in_up=in_up, in_dn=in_dn, W=W,
               mu=mu(tau), mu_out=mu(1 / out), mu_angle=mu(1 / angle_rate),
               mu_fun=mu, improve=improve, w=w)
    res["mu_1"] = mu(improve(1 / out))
    res["bound"] = res["mu_out"]**2 / (2 * res["mu_out"] - res["mu_1"])
    res["err"] = 100 * (res["mu_out"] / res["mu"] - 1)
    return res


def study(screen="dynamic", t=LAYER, gate=None, mode=SOFT, n=DENSITY, w=None,
          back=0.0, points=800, **mesh):
    ef = chemical_potential(n)
    w = mode_energy(K_TH, mode, t, gate) if w is None else w
    return ladder(make_kernel(screen, w, ef, t, gate, mode, points), w, ef,
                  back, **mesh)


EF = chemical_potential(DENSITY)
W0 = mode_energy(K_TH)

# Layer interaction against a finite-volume Poisson solution of the whole stack.
def poisson(q, eps_hk):
    h, pad = 0.01, 30.0
    z = (np.arange(round((2 * pad + LAYER + FILM) / h)) + 0.5) * h - pad - LAYER
    eps = np.where(z < -LAYER, eps_hk, np.where((z > 0) & (z < FILM), EPS_SI, EPS_OX))
    rho = np.where((z > 0) & (z < FILM), 2 / FILM * np.sin(np.pi * z / FILM)**2, 0)
    face = 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1]) / h**2
    band = np.zeros((3, len(z)))
    band[0, 1:] = band[2, :-1] = -face
    band[1] = eps * q * q
    band[1, :-1] += face
    band[1, 1:] += face
    band[1, 0] += 2 * eps[0] / h**2
    band[1, -1] += 2 * eps[-1] / h**2
    return COUL * np.sum(rho * solve_banded((1, 1), band, rho)) * h

q_test = 0.4
v_num = [poisson(q_test, e) for e in SOFT[:2]]
v_for = [interaction(q_test, e) for e in SOFT[:2]]
assert np.allclose(v_num, v_for, rtol=1e-3)
assert abs((v_num[1] - v_num[0]) / (v_for[1] - v_for[0]) - 1) < 2e-3

# One pole with the stated energy and weight.
wq = mode_energy(q_test)
for probe in (0.006, 0.030):
    eps_w = SOFT[1] + (SOFT[0] - SOFT[1]) * SOFT[2]**2 / (SOFT[2]**2 - probe**2)
    pole = v_for[1] - (v_for[1] - v_for[0]) * wq**2 / (wq**2 - probe**2)
    assert abs(interaction(q_test, eps_w) / pole - 1) < 1e-9

# Polarisability against its defining double integral, at finite broadening.
z_test = W0 + 0.005j
kk = ((np.arange(1500) + 0.5) * 2.0 / 1500)[:, None]
aa = (np.arange(400) + 0.5) * 2 * np.pi / 400
Ea = H * kk**2 / 2
Eb = H * (kk**2 + q_test**2 + 2 * kk * q_test * np.cos(aa)) / 2
direct_pi = np.sum(kk * (fermi(Ea, EF) - fermi(Eb, EF)) / (Eb - Ea - z_test))
direct_pi *= 2 * VALLEYS / (2 * np.pi)**2 * (2.0 / 1500) * (2 * np.pi / 400)
assert abs(direct_pi / lindhard(q_test, z_test, EF)[0] - 1) < 2e-3

# Ladder solution inserted in the nonlinear collision integral with Pauli blocking.
kern = make_kernel("dynamic", W0, EF)
one = ladder(kern, W0, EF, starts=[0.5 * W0])
M, used = 480, 9
ang = np.arange(M) * 2 * np.pi / M
k1d, f1d, t1d = one["k"][0, :used], one["f"][0, :used], one["tau"][0, :used]
slope = -f1d * (1 - f1d) / KT
shift = (k1d * t1d * slope)[:, None] * np.cos(ang)
scale = 0.01 / abs(shift).max()
N0 = 1 / np.expm1(W0 / KT)
pair = [kern(abs(k1d[n] * np.exp(1j * ang)[:, None] - k1d[n + 1] * np.exp(1j * ang)))
        / (M * H * HBAR) for n in range(used - 1)]

def collide(f):
    C = np.zeros_like(f)
    for n, P in enumerate(pair):
        lo, hi = f[n][:, None], f[n + 1][None, :]
        net = P * (N0 * lo * (1 - hi) - (N0 + 1) * hi * (1 - lo))
        C[n] -= net.sum(1)
        C[n + 1] += net.sum(0)
    return C

base = f1d[:, None] + 0 * shift
lin = (collide(base + scale * shift) - collide(base - scale * shift)) / (2 * scale)
drive = -(k1d * slope)[:, None] * np.cos(ang)
residual = max(abs(lin[n] - drive[n]).max() / abs(drive[n]).max()
               for n in range(used - 1))
assert residual < 1e-5, residual

# Density and mobility from sums over a Cartesian mesh of wave vectors.
main = study()
fine = ladder(kern, W0, EF, angles=300, starts=(np.arange(200) + 0.5) * W0 / 200)
dk = 0.005
kx = (np.arange(380) + 0.5) * dk
Exy = H * (kx[:, None]**2 + kx**2) / 2
fxy = fermi(Exy, EF)
txy = np.interp(Exy, fine["E"].T.ravel(), fine["tau"].T.ravel())
n_cart = 2 * VALLEYS / (2 * np.pi)**2 * 4 * dk**2 * fxy.sum() * 1e14
mu_cart = MOB * np.sum(H * kx[:, None]**2 * txy * fxy * (1 - fxy) / KT) / fxy.sum()
assert abs(n_cart / DENSITY - 1) < 1e-3
assert abs(mu_cart / main["mu"] - 1) < 5e-3

# Iteration, variational bound, sign of the error, and mesh convergence.
cases = {s: study(s) for s in ("none", "static", "dynamic")}
times = 1 / main["out"]
history = [main["mu_fun"](times)]
for _ in range(600):
    times = main["improve"](times)
    history.append(main["mu_fun"](times))
assert abs(history[-1] / main["mu"] - 1) < 1e-6
for r in cases.values():
    assert r["bound"] <= r["mu"] * (1 + 1e-10)
bare = cases["none"]
assert bare["in_up"].min() > 0 and bare["in_dn"].min() > 0
assert np.all(bare["tau"] >= 1 / bare["out"])
rising = ladder(lambda s: 1e-3 * s, W0, EF)
assert rising["in_up"].max() < 0 and rising["err"] > 0
dense = study(nodes=32, angles=1200, top=0.9, points=1600)
mesh_shift = 100 * (dense["mu"] / main["mu"] - 1)
assert abs(mesh_shift) < 0.1
thick = {t: (study("none", t=t), study(t=t)) for t in (0.5, 1.0, 2.0)}
bare_err = [thick[t][0]["err"] for t in thick]
assert bare_err[0] > bare_err[1] > bare_err[2]

print(f"film {FILM} nm, interlayer {LAYER} nm, T {TEMP:.0f} K, n {DENSITY:.1e} cm^-2")
print(f"mass {MASS} m0, valleys {VALLEYS}, eps film {EPS_SI}, eps oxide {EPS_OX}")
print(f"insulator eps {SOFT[0]} -> {SOFT[1]}, TO energy {SOFT[2]*1e3:.1f} meV")
print(f"kT {KT*1e3:.2f} meV, Fermi level above subband {EF*1e3:.2f} meV")
print(f"thermal wave number {K_TH:.4f} 1/nm, phonon energy {W0*1e3:.3f} meV")
print(f"phonon occupation {N0:.4f}")
for s in cases:
    kv = make_kernel(s, W0, EF)(np.array([0.1, 0.3, 0.6, 1.0])) * 1e6
    print(f"K at q=0.1,0.3,0.6,1.0/nm, {s}:", *[f"{v:.2f}" for v in kv], "meV^2 nm^2")
print("one ladder, dynamic screening: E meV; out, in above, in below 1/ps; tau, 1/out fs")
for n in range(4):
    below = one["in_dn"][0, n - 1] if n else 0.0
    print(f" rung {n}: {one['E'][0,n]*1e3:.2f}; {one['out'][0,n]/1e12:.4f}, "
          f"{one['in_up'][0,n]/1e12:.4f}, {below/1e12:.4f}; "
          f"{one['tau'][0,n]*1e15:.1f}, {1e15/one['out'][0,n]:.1f}")
print("remote-phonon mobility cm^2/Vs: full, no in-terms, error; bound; 1-cos rule")
for s, r in cases.items():
    print(f" {s}: {r['mu']:.1f}, {r['mu_out']:.1f}, {r['err']:+.2f} %; "
          f"{r['bound']:.1f}; {r['mu_angle']:.1f}")
print("dynamic, iterates 0,1,2,3,5:", *[f"{history[i]:.2f}" for i in (0, 1, 2, 3, 5)])
for t, (u, s) in thick.items():
    print(f"interlayer {t} nm: error unscreened {u['err']:+.2f} %, dynamic "
          f"{s['err']:+.2f} %, dynamic mobility {s['mu']:.1f} cm^2/Vs")
for n in (1e11, 3e11, 1e13):
    r = study(n=n)
    print(f"density {n:.0e} cm^-2: dynamic mobility {r['mu']:.1f}, error {r['err']:+.2f} %")
MU_B = 300.0
for s in ("none", "dynamic"):
    r = study(s, back=MOB / MU_B)
    print(f"with background {MU_B:.0f} cm^2/Vs, {s}: full {r['mu']:.2f}, "
          f"no in-terms {r['mu_out']:.2f}, error {r['err']:+.2f} %")
print(f"collision-integral residual {residual:.1e}; Cartesian mobility {mu_cart:.1f}")
print(f"mobility shift on finer mesh {mesh_shift:+.4f} %")

# Size of neglected effects.
print("neglected effects, dynamic screening:")
spread = mode_energy(np.linspace(0.05, 1.5, 200))
for w in (spread.min(), spread.max()):
    r = study(w=w)
    print(f" phonon energy {w*1e3:.3f} meV: mobility {r['mu']:.1f}, error {r['err']:+.2f} %")
r = study(gate=2.0)
print(f" metal gate behind 2 nm insulator: phonon {r['w']*1e3:.2f} meV, "
      f"mobility {r['mu']:.1f}, error {r['err']:+.2f} %")
r = study(mode=HARD)
print(f" second mode alone: phonon {r['w']*1e3:.2f} meV, mobility {r['mu']:.1f}, "
      f"error {r['err']:+.2f} %")
well = H0 * np.pi**2 / (2 * FILM**2)
gap2, gap_prime = 3 * well / MASS_Z, well * (1 / MASS - 1 / MASS_Z)
ratio = 4 * np.sqrt(MASS * MASS_Z) / (VALLEYS * MASS)
fill = [np.log1p(np.exp((EF - g) / KT)) for g in (0, gap2, gap_prime)]
other = fill[1] + ratio * fill[2]
print(f" hard-wall gaps {gap2*1e3:.1f}, {gap_prime*1e3:.1f} meV; "
      f"higher-subband share {100*other/(fill[0]+other):.2f} %")
zz = (np.arange(2000) + 0.5) * FILM / 2000
z12 = abs(np.mean(2 * zz * np.sin(np.pi*zz/FILM) * np.sin(2*np.pi*zz/FILM)))
field = COUL * DENSITY * 1e-14 / (2 * EPS_SI)
print(f" mean field {field*10:.3f} MV/cm mixes second state, amplitude {field*z12/gap2:.3f}")
mean_E = np.sum(main["W"] * main["E"])
print(f" nonparabolicity 0.5/eV: mass change {100*2*0.5*mean_E:.1f} % at {mean_E*1e3:.1f} meV")
broad = HBAR * np.sum(main["W"] * main["out"])
broad_bare = HBAR * np.sum(bare["W"] * bare["out"])
print(f" collision broadening {broad*1e3:.2f} meV dynamic, {broad_bare*1e3:.2f} meV unscreened")
print("no test failed")
```

Output:

```
film 3.0 nm, interlayer 0.7 nm, T 300 K, n 3.0e+12 cm^-2
mass 0.19 m0, valleys 2, eps film 11.7, eps oxide 3.9
insulator eps 22.0 -> 6.6, TO energy 12.0 meV
kT 25.85 meV, Fermi level above subband 1.92 meV
thermal wave number 0.3591 1/nm, phonon energy 17.570 meV
phonon occupation 1.0276
K at q=0.1,0.3,0.6,1.0/nm, none: 46305.44 4373.12 438.48 43.87 meV^2 nm^2
K at q=0.1,0.3,0.6,1.0/nm, static: 305.77 347.57 144.87 30.73 meV^2 nm^2
K at q=0.1,0.3,0.6,1.0/nm, dynamic: 650.87 382.01 148.47 30.80 meV^2 nm^2
one ladder, dynamic screening: E meV; out, in above, in below 1/ps; tau, 1/out fs
 rung 0: 8.79; 1.4974, 0.6934, 0.0000; 976.7, 667.8
 rung 1: 26.36; 2.8274, 0.6370, 0.2817; 667.1, 353.7
 rung 2: 43.93; 2.2535, 0.5860, 0.5603; 959.3, 443.8
 rung 3: 61.50; 1.9845, 0.5588, 0.6973; 1344.6, 503.9
remote-phonon mobility cm^2/Vs: full, no in-terms, error; bound; 1-cos rule
 none: 1946.6, 195.5, -89.96 %; 1488.4; 3941.1
 static: 15413.6, 6088.6, -60.50 %; 13436.5; 17652.7
 dynamic: 14028.1, 4520.9, -67.77 %; 11095.2; 17109.4
dynamic, iterates 0,1,2,3,5: 4520.90 7199.69 8936.71 10115.81 11563.42
interlayer 0.5 nm: error unscreened -89.05 %, dynamic -63.25 %, dynamic mobility 10212.1 cm^2/Vs
interlayer 1.0 nm: error unscreened -91.06 %, dynamic -72.80 %, dynamic mobility 21234.3 cm^2/Vs
interlayer 2.0 nm: error unscreened -93.58 %, dynamic -82.19 %, dynamic mobility 61920.2 cm^2/Vs
density 1e+11 cm^-2: dynamic mobility 1770.1, error -87.30 %
density 3e+11 cm^-2: dynamic mobility 2138.5, error -86.95 %
density 1e+13 cm^-2: dynamic mobility 52482.0, error -64.57 %
with background 300 cm^2/Vs, none: full 255.29, no in-terms 116.54, error -54.35 %
with background 300 cm^2/Vs, dynamic: full 291.38, no in-terms 280.65, error -3.68 %
collision-integral residual 5.5e-11; Cartesian mobility 14027.3
mobility shift on finer mesh +0.0000 %
neglected effects, dynamic screening:
 phonon energy 17.494 meV: mobility 14053.3, error -67.79 %
 phonon energy 18.586 meV: mobility 13704.9, error -67.54 %
 metal gate behind 2 nm insulator: phonon 18.68 meV, mobility 13403.9, error -71.23 %
 second mode alone: phonon 51.13 meV, mobility 102693.5, error -72.20 %
 hard-wall gaps 136.8, 174.3 meV; higher-subband share 1.48 %
 mean field 0.232 MV/cm mixes second state, amplitude 0.092
 nonparabolicity 0.5/eV: mass change 6.2 % at 61.9 meV
 collision broadening 1.40 meV dynamic, 32.64 meV unscreened
no test failed
```
